# Density-of-states moments in the single-site coherent potential approximation

An electron moves on an infinite lattice with one orbital per site, all sites being related by lattice translations. The Hamiltonian is \(H=T+V\). The matrix \(T\) has the real element \(t\) between a site and each of its \(z\) nearest neighbours, and zero elsewhere. The matrix \(V\) is diagonal. Its site energies \(V_i\) are bounded, independent and identically distributed, and energies are measured from their mean:

\[
\langle V_i\rangle=0,\qquad s_2=\langle V_i^2\rangle,\qquad m_k=\langle V_i^k\rangle\quad(k\ge 3).
\]

The averaged density of states per site has the moments \(M_n=\langle (H^n)_{ii}\rangle\). They are the coefficients of the averaged Green function at large energy \(E\):

\[
G(E)=\Big\langle\big[(E-H)^{-1}\big]_{ii}\Big\rangle=\sum_{n\ge0}\frac{M_n}{E^{n+1}} .
\]

The coherent potential approximation (CPA) replaces the random site energies by one energy-dependent self-energy \(\Sigma(E)\), the same on every site. The problem is to find how many moments it gives correctly, and which process it misses first.

## (a) Moments as paths

**Write \(M_n\) as a sum over closed paths, and find \(M_2\), \(M_3\) and \(M_4\).**

Expanding \((T+V)^n\) gives all words of \(n\) letters \(T\) and \(V\). A letter \(T\) is a hop to a neighbour, with factor \(t\). A letter \(V\) is a stay, with factor \(V_j\) at the current site \(j\). The diagonal element keeps the paths that return to their start. Since the site energies are independent, the average factorizes by site, and a site with a single stay contributes \(\langle V_j\rangle=0\). Every site that has stays must therefore have at least two.

For \(n=2\) there are two stays on one site, or a hop out and back:

\[
M_2=s_2+zt^2 .
\]

For \(n=3\) there are three stays, or three hops round a triangle. Two stays with one hop do not close, and one stay with two hops averages to zero. If two neighbouring sites have \(q\) common neighbours, there are \(zq\) triangular walks from a given site, so

\[
M_3=m_3+zq\,t^3 .
\]

For \(n=4\), four stays give \(m_4\), and four hops give \(W_4t^4\), where \(W_k\) is the number of closed \(k\)-hop walks. There remain two stays and two hops. The walk \(i\to j\to i\) offers three places for stays: on \(i\) before the first hop, on \(j\), and on \(i\) after the second hop. Two stays on \(i\) can be placed in three ways (both before, both after, one of each), and two stays on \(j\) in one way. Hence

\[
M_4=m_4+4zt^2s_2+W_4t^4 .
\]

## (b) The shortest crossed path

**Call a path crossed if its stays include the order \(i,j,i,j\) with \(i\ne j\). What is the shortest crossed closed path that survives the average, and how many are there?**

The order \(i,j,i,j\) needs four stays. The electron must also move from \(i\) to \(j\), back to \(i\), again to \(j\), and, because the path is closed, return once more to \(i\) when the path is read as a loop. Each of these four moves takes at least one hop. A crossed path thus has at least eight steps.

At eight steps there is no freedom left: four stays, four single hops, and \(i,j\) nearest neighbours. Stays and hops alternate, which leaves the words

\[
VTVTVTVT\quad\text{and}\quad TVTVTVTV .
\]

For a given starting site, the other site can be any of \(z\) neighbours. There are \(2z\) paths, each with the average weight \(t^4\langle V_i^2\rangle\langle V_j^2\rangle=t^4s_2^2\).

Whether the CPA loses these paths, and whether it treats all shorter ones correctly, has to be derived from its defining equation.

## (c) The CPA and its low moments

**State the CPA condition, expand \(\Sigma\) at large \(E\), and compare the CPA value of \(M_4\) with part (a).**

The effective medium has the Green matrix and its diagonal element

\[
g=(E-\Sigma-T)^{-1},\qquad F=g_{ii}.
\]

A real atom placed in this medium differs from it by \(u_i=V_i-\Sigma\). Summing repeated scattering on that one site gives

\[
\tau_i=u_i+u_iFu_i+\dots=\frac{u_i}{1-u_iF}.
\]

The CPA chooses \(\Sigma\) so that \(\langle\tau_i\rangle=0\), and takes \(G_{\rm CPA}=F\).

Because \(1/(1-u_iF)=1+F\tau_i\), the condition is the same as \(\langle 1/(1-u_iF)\rangle=1\). With \(a=1+\Sigma F\) the denominator is \(a-V_iF\). Expanding in \(V_iF/a\) and multiplying by \(a\) gives

\[
a=1+\frac{s_2F^2}{a^2}+\frac{m_3F^3}{a^3}+\frac{m_4F^4}{a^4}+\dots
\]

In the second term \(a^{-2}=1-2s_2F^2+\dots\). Subtracting 1 and dividing by \(F\),

\[
\Sigma=s_2F+m_3F^2+(m_4-2s_2^2)F^3+\dots
\]

Now insert \(F=1/E+(s_2+zt^2)/E^3+\dots\), whose second coefficient follows from the leading \(\Sigma=s_2/E\):

\[
\Sigma=\frac{s_2}{E}+\frac{m_3}{E^2}+\frac{m_4+zt^2s_2-s_2^2}{E^3}+\dots
\]

With \(w=E-\Sigma\), the medium's diagonal element is

\[
F=\frac1w+\frac{zt^2}{w^3}+\frac{zq\,t^3}{w^4}+\frac{W_4t^4}{w^5}+\dots
\]

The coefficient of \(E^{-5}\) is the CPA value of \(M_4\). The term \(1/w=1/E+\Sigma/E^2+\Sigma^2/E^3+\dots\) supplies \((m_4+zt^2s_2-s_2^2)+s_2^2\). The term \(zt^2/w^3\) supplies \(3zt^2s_2\), and the last term \(W_4t^4\). The sum is \(m_4+4zt^2s_2+W_4t^4\), in agreement with part (a).

## (d) The first wrong moment

**Expand the true averaged Green function about the CPA medium. Find the first moment that differs, and the difference.**

Let \(U\) be the diagonal matrix of the \(u_i\). Since \(E-H=g^{-1}-U\),

\[
(E-H)^{-1}=g+g\,\mathcal T g,\qquad \mathcal T=U+Ug\,\mathcal T .
\]

Split \(g=F+\hat g\), where \(\hat g\) is the off-diagonal part. Moving the \(F\) term to the left gives \((1-UF)\mathcal T=U+U\hat g\mathcal T\). Dividing by the diagonal matrix \(1-UF\),

\[
\mathcal T=\tau+\tau\hat g\,\mathcal T=\tau+\tau\hat g\tau+\tau\hat g\tau\hat g\tau+\dots
\]

Successive scatterings are now on different sites, since \(\hat g_{ii}=0\). At large \(|E|\), \(\tau\) is bounded and \(\hat g\) is of order \(E^{-2}\), so the series converges.

After averaging, \(\langle\mathcal T\rangle\) has the translation symmetry of the lattice and commutes with \(g\). Hence \(g\langle\mathcal T\rangle g=g^2\langle\mathcal T\rangle\), and

\[
G-F=\sum_{m\ge1}D_m,\qquad
D_m=\sum (g^2)_{i_mi_1}\,\hat g_{i_1i_2}\cdots\hat g_{i_{m-1}i_m}\,\langle\tau_{i_1}\cdots\tau_{i_m}\rangle ,
\]

with \(i_1\) fixed and the other sites summed. Because \(\langle\tau_i\rangle=0\), every site in the sequence must occur at least twice.

- \(m=1\): the single site occurs once, so \(D_1=0\).
- \(m=2\): the two sites differ, so \(D_2=0\).
- \(m=3\): the middle site differs from both others, so \(D_3=0\).
- \(m=4\): neighbours in the sequence differ, so four equal sites are excluded. Of the three ways to pair four positions, the ones that pair 1 with 2 or 2 with 3 are excluded too. The sequence \(i,j,i,j\) is left.

Therefore

\[
D_4=\sum_{j\ne i}(g^2)_{ij}\,(g_{ij})^3\,\langle\tau^2\rangle^2 .
\]

The expansions \(g=1/w+T/w^2+\dots\) and \(g^2=1/w^2+2T/w^3+\dots\) give, for neighbours,

\[
g_{ij}=\frac{t}{E^2}+\dots,\qquad (g^2)_{ij}=\frac{2t}{E^3}+\dots,\qquad \langle\tau^2\rangle=s_2+\dots
\]

More distant pairs have at least one further power of \(1/E\) in each factor. Summing over \(z\) neighbours,

\[
D_4=\frac{2zt^4s_2^2}{E^9}+O(E^{-10}).
\]

A term with \(m\ge5\) contains \(g^2=O(E^{-2})\) and \(m-1\) factors \(\hat g=O(E^{-2})\), so it is \(O(E^{-2m})\), at most of order \(E^{-10}\). The moment \(M_n\) multiplies \(E^{-n-1}\). The CPA thus reproduces \(M_0\) to \(M_7\), and

\[
\boxed{M_8-M_8^{\rm CPA}=2zt^4s_2^2 } .
\]

This is the total weight of the \(2z\) crossed paths in part (b). The factor 2 in \((g^2)_{ij}\) has the same origin as the two words there: the path may start before or after the hop that closes the loop. The CPA includes repeated scattering on one site to any order, but not the interference in which two sites scatter the electron alternately, twice each.

The difference vanishes for \(s_2=0\), a perfect crystal, and for \(t=0\). In the second case \(1/F=E-\Sigma\), so \(1-u_iF=F(E-V_i)\), and the CPA condition becomes \(F=\langle1/(E-V_i)\rangle\), the correct result for isolated atoms.

The choice of energy zero does not matter for the eighth-moment difference, though it does change the differences of higher moments. A shift \(c\) of all site energies shifts \(\Sigma\) by \(c\), and each new \(M_8\) is the old one plus multiples of \(M_0,\dots,M_7\), on which both sides agree.

## (e) The ninth moment

**Find the next difference, \(M_9-M_9^{\rm CPA}\), with the energy zero at the mean site energy.**

Two terms contribute at order \(E^{-10}\). The first is the correction to \(D_4\). For neighbours \((T^2)_{ij}=qt^2\), so

\[
g_{ij}=\frac{t}{E^2}+\frac{qt^2}{E^3}+\dots,\qquad
(g^2)_{ij}=\frac{2t}{E^3}+\frac{3qt^2}{E^4}+\dots
\]

and

\[
(g^2)_{ij}(g_{ij})^3=\frac{2t^4}{E^9}+\frac{(3+6)\,q\,t^5}{E^{10}}+\dots
\]

From \(\tau^2=u^2+2u^3F+\dots\) follows \(\langle\tau^2\rangle=s_2+2m_3/E+\dots\), whose square is \(s_2^2+4s_2m_3/E+\dots\). The part of \(D_4\) at order \(E^{-10}\) is therefore \(9zq\,t^5s_2^2+8zt^4s_2m_3\).

The second is \(D_5\). Five positions with each site at least twice allow at most two sites, and these must alternate: \(i,j,i,j,i\). This gives

\[
D_5=(g^2)_{ii}\sum_{j\ne i}(g_{ij})^4\langle\tau^2\rangle\langle\tau^3\rangle
=\frac{zt^4s_2m_3}{E^{10}}+\dots
\]

Terms with \(m\ge6\) start at \(E^{-12}\) or later. Adding the two parts,

\[
M_9-M_9^{\rm CPA}=9zt^4s_2m_3+9zq\,t^5s_2^2 .
\]

The first term needs a skewed distribution of site energies, the second a lattice with triangles. If neither is present, the ninth moment also agrees for this energy zero.

The series can be tested at a finite energy on a ring of 10 sites, since its derivation used only translation symmetry. Take \(t=0.5\) eV, \(E=8\) eV, and site energies of \(-0.5\) eV with probability 0.75 and \(1.5\) eV with probability 0.25. The average over all \(2^{10}\) configurations exceeds the CPA value by \(2.1895\times10^{-9}\) eV\(^{-1}\). The term \(D_4\) gives \(2.0414\times10^{-9}\) eV\(^{-1}\) and \(D_5\) gives \(0.1477\times10^{-9}\) eV\(^{-1}\). The true difference deviates from \(D_4\) by 7%, relative to \(D_4\), and from \(D_4+D_5\) by 0.016%, relative to that sum.

## (f) A binary alloy

**Evaluate the error for a simple cubic lattice with \(t=0.5\) eV, a level separation \(\delta=2\) eV and a minority fraction \(c=0.25\). How does it depend on \(\delta\)?**

The centred levels are \(-c\delta=-0.5\) eV and \((1-c)\delta=1.5\) eV. Their moments are

\[
s_2=0.75(0.25)+0.25(2.25)=0.75\ \text{eV}^2,
\]
\[
m_3=0.75(-0.125)+0.25(3.375)=0.75\ \text{eV}^3,
\]

and \(m_4=1.3125\) eV\(^4\). The lattice has \(z=6\) and \(q=0\). Of its closed four-hop walks, \(3\times6=18\) use one axis and \(3\times24=72\) use two, so \(W_4=90\). Part (a) gives

\[
M_4=1.3125+4(6)(0.25)(0.75)+\frac{90}{16}=11.4375\ \text{eV}^4 ,
\]

which is also the CPA value in the numerical output. The two columns there agree up to \(M_7=71.203\) eV\(^7\). The eighth moments are 593.590 eV\(^8\) from the paths and 593.168 eV\(^8\) from the CPA. The formula gives

\[
2(6)(0.0625)(0.75)^2=0.4219\ \text{eV}^8 ,
\]

equal to their difference and to 0.07% of \(M_8\).

The class of paths with four hops and four stays shows where this sits. By the order of their stays there are 1152 paths of type \(iiii\), 846 of type \(iijj\), 378 of type \(ijji\) and 12 of type \(ijij\). Their weight is

\[
\frac{1152(1.3125)+(846+378+12)(0.5625)}{16}=137.95\ \text{eV}^8 .
\]

The 12 crossed paths, \(2z\) in number, carry \(12(0.5625)/16=0.4219\) eV\(^8\) of it. Removing them gives the CPA moment.

At fixed \(t\) and \(c\), the missing weight grows as \(\delta^4\). For small \(\delta\), \(M_8\) tends to its clean value, and the relative error falls as \(\delta^4\). For large \(\delta\), \(M_8\) is dominated by eight stays and grows as \(\delta^8\), so the relative error falls as \(\delta^{-4}\). The computed values are 0.0009% at 0.5 eV, 0.071% at 2 eV, 0.083% at 4 eV and 0.0014% at 16 eV. The maximum lies between the second and third of these values: about 0.10%, near \(\delta=3\) eV.

## (g) What the agreement does not guarantee

**Does agreement of \(M_0\) to \(M_7\) fix the density of states? How do correlated site energies and random hopping change the count of correct moments?**

The density of states is not fixed. Let \(p_4\) be the fourth orthogonal polynomial for a continuous density \(\rho\). A polynomial of degree at most seven can be divided as \(P=p_4Q+R\), with \(Q\) and \(R\) of degree at most three. The integral of \(p_4Q\rho\) vanishes by orthogonality. The integral of \(R\rho\) is a weighted sum of \(R\) at the four zeros of \(p_4\), where \(R=P\). Four sharp lines at these zeros, with these weights, thus have the same \(M_0\) to \(M_7\) as the smooth \(\rho\). The small moment error at large \(\delta\) is no evidence that the CPA gives the fine structure of the spectrum there.

Suppose next that neighbouring site energies are correlated, \(\langle V_iV_j\rangle=\alpha s_2\), with the distribution on each site unchanged. Single stays on two neighbours then survive. The shortest such closed paths are \(VTVT\) and \(TVTV\), so \(M_2\) and \(M_3\) are unchanged and

\[
\Delta M_4=2zt^2\alpha s_2 .
\]

If instead the hopping fluctuates about its mean \(t\) with variance \(v\), the hop out and back gives \(\langle t_{ij}^2\rangle=t^2+v\), and \(\Delta M_2=zv\). A single-site CPA that knows only the site distribution and the mean hopping then fails at the fourth or the second moment.

For the alloy of part (f), \(\alpha=0.05\) gives \(\Delta M_4=2(6)(0.25)(0.05)(0.75)=0.1125\) eV\(^4\), or 1.0% of \(M_4\). A hopping spread of 5% gives \(\Delta M_2=6(0.025)^2=0.00375\) eV\(^2\), or 0.17% of \(M_2\). Expressed as changes of the energy \(M_n^{1/n}\), the effects are 4.5 meV for the correlation (\(n=4\)), 1.2 meV for the hopping spread (\(n=2\)) and 0.2 meV for the crossed paths (\(n=8\)). These refer to different moments and compare sizes only roughly.

The clean band width is \(2zt=6\) eV, but the model does not describe a particular alloy. Transition-metal alloys, for example, have five d orbitals per atom, and their common structures are not simple cubic. Their hopping also depends on which two atoms it joins, and their site occupations can be correlated. The values \(\alpha=0.05\) and 5% are chosen, not measured. For these values, each of the two neglected effects shifts its own moment by a larger fraction than the crossed paths shift \(M_8\).

## Computed results

```
Hopping t = 0.5 eV, neighbours z = 6, clean band width = 6.0 eV
Level separation = 2.0 eV, minority fraction = 0.25
Centred levels: majority -0.50 eV, minority 1.50 eV
Site moments: s2 = 0.7500 eV^2, m3 = 0.7500 eV^3, m4 = 1.312500 eV^4
Moments, simple cubic: n, exact, CPA (eV^n)
  0  1.000000  1.000000
  1  0.000000  -0.000000
  2  2.250000  2.250000
  3  0.750000  0.750000
  4  11.437500  11.437500
  5  7.500000  7.500000
  6  76.640625  76.640625
  7  71.203125  71.203125
  8  593.589844  593.167969
  9  698.109375  696.210937
M8 gap: exact-CPA = 0.421875, formula = 0.421875 eV^8
M9 gap: exact-CPA = 1.89844, formula = 1.89844 eV^9
M8 gap / exact M8 = 0.0711 percent
Exact M8 by number of hops (eV^8):
  0 hops: 6.410156
  2 hops: 49.500000
  4 hops: 137.953125
  6 hops: 225.000000
  8 hops: 174.726562
Number of 8-step paths with 4 hops and 4 stays, by order of stays:
  iiii: 1152
  iijj: 846
  ijji: 378
  ijij: 12
M8 gap as percent of exact M8, for other level separations:
   0.5 eV: 0.00087 percent
   1.0 eV: 0.01097 percent
   2.0 eV: 0.07107 percent
   4.0 eV: 0.08343 percent
   8.0 eV: 0.01632 percent
  16.0 eV: 0.00143 percent
Ring of 10 sites at E = 8.0 eV: exact-CPA G = 2.18950e-09 1/eV
  four-scattering term = 2.04141e-09, five-scattering term = 1.47746e-10 1/eV
  relative error: four only 7.25e-02, four and five 1.56e-04
Short-range order alpha = 0.05: M4 change = 0.11250 eV^4 = 0.984 percent
Hopping spread 5 percent rms: M2 change = 0.00375 eV^2 = 0.167 percent
Same effects as changes of the energy M_n^(1/n):
  CPA error, n=8: 0.197 meV
  short-range order, n=4: 4.506 meV
  hopping spread, n=2: 1.249 meV
```
